# Uptake ratio of two precursors dosed together on identical sites: a program that tests the result

```python
# RESULT UNDER TEST: two precursors dosed together on an initially empty
# surface of identical single sites, with irreversible adsorption
# and a constant pressure ratio p1/p2, obey
#     theta1/theta2 = k1 p1/(k2 p2)   at every nonzero coverage.
# theta_i: adsorbed molecules of species i per site; p_i: partial pressure;
# k_i: rate coefficient per free site and pressure; r_i = k_i p_i;
# s_i: reaction probability of a molecule striking a free site.
# Model parameters are round values, roughly typical of oxide deposition.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded

temperature = 500.0                       # K
site_density = 4.0e18                     # 1/m^2
mass_u = np.array([100.0, 250.0])         # atomic mass units
stick = np.array([1.0e-3, 2.0e-3])
p_torr = np.array([10.0e-3, 2.0e-3])
pulse = 1.0                               # s
kT = const.k * temperature
mass = mass_u * const.atomic_mass
p_pa = p_torr * const.torr

# Flux formula against an integral over the Maxwell velocity distribution
flux = p_pa / np.sqrt(2 * np.pi * mass * kT)
for i in range(2):
    v_th = np.sqrt(kT / mass[i])

    def moving_to_wall(v, m=mass[i]):
        return v * np.sqrt(m / (2*np.pi*kT)) * np.exp(-m*v*v / (2*kT))

    mean_normal = quad(moving_to_wall, 0, 12 * v_th)[0]
    assert abs(p_pa[i] / kT * mean_normal / flux[i] - 1) < 1e-7

k_torr = stick * flux / site_density / p_torr      # 1/(Torr s)
r1, r2 = k_torr * p_torr
R = r1 + r2
law = r1 / r2
x1, x2 = r1 / R, r2 / R


def integrate(rhs, start, times):
    sol = solve_ivp(rhs, (0, times[-1]), start, t_eval=times,
                    method="DOP853", rtol=1e-10, atol=1e-13)
    assert sol.success
    return sol.y


def plain(t, y):
    free = 1 - y[0] - y[1]
    return [r1 * free, r2 * free]


# Rate equations against the ratio law and the closed-form coverages
times = np.array([0.001, 0.02, 0.1, 0.3, pulse, 5.0])
theta = integrate(plain, [0, 0], times)
filled = 1 - np.exp(-R * times)
assert np.allclose(theta[0] / theta[1], law, rtol=1e-8)
assert np.allclose(theta[0], x1 * filled, atol=1e-8)
assert np.allclose(theta[1], x2 * filled, atol=1e-8)
theta_pulse = theta[:, 4]

# Two separate random streams of reactive strikes; the first on a site wins
rng = np.random.default_rng(12345)
n_sites, t_end = 200000, 3.0
n_hits = [rng.poisson(r * n_sites * t_end) for r in (r1, r2)]
hit_time = rng.random(sum(n_hits)) * t_end
hit_site = rng.integers(0, n_sites, sum(n_hits))
hit_kind = np.repeat([1, 2], n_hits)
order = np.argsort(hit_time)
site, first = np.unique(hit_site[order], return_index=True)
win_time = hit_time[order][first]
win_kind = hit_kind[order][first]
strike_rows = []
for t in (-np.log(0.9) / R, -np.log(0.5) / R, t_end):
    taken = win_time <= t
    count = taken.sum()
    count1 = (win_kind[taken] == 1).sum()
    coverage = count / n_sites
    assert abs(coverage - (1 - np.exp(-R*t))) < 5 * np.sqrt(0.25/n_sites)
    assert abs(count1/count - x1) < 4.5 * np.sqrt(x1 * x2 / count)
    strike_rows.append((coverage, count1 / (count - count1)))

# Composition scatter between patches of 10 nm x 10 nm
patch_sites = int(round(site_density * (10e-9)**2))
is_one = np.zeros(n_sites)
is_one[site] = win_kind == 1
scatter_sim = is_one.reshape(-1, patch_sites).mean(axis=1).std(ddof=1)
scatter = np.sqrt(x1 * x2 / patch_sites)
assert abs(scatter_sim / scatter - 1) < 0.15   # 500 patches, 3% noise


# Common pressure modulation plus a by-product that blocks sites
def modulated(t, y):
    free = 1 - sum(y)
    g = 1 + 0.8 * np.sin(7 * t)
    return [r1 * g * free, r2 * g * free, 0.5 * R * free]


blocked = integrate(modulated, [0, 0, 0], times)
assert np.allclose(blocked[0] / blocked[1], law, rtol=1e-8)
assert blocked[0, -1] + blocked[1, -1] < 0.9

# Species 2 arrives late: total ratio changes, later increments obey law
delay = 0.020
early = integrate(lambda t, y: [r1 * (1 - y[0] - y[1]), 0.0],
                  [0, 0], np.array([delay]))[:, -1]
late = integrate(plain, early, np.array([8.0]))[:, -1]
e = np.exp(-r1 * delay)
delay_ratio = (1 - e + e * x1) / (e * x2)
assert abs(late[0] / late[1] / delay_ratio - 1) < 1e-7
assert abs((late[0] - early[0]) / (late[1] - early[1]) / law - 1) < 1e-7


# Species 2 needs two free sites; each strike tests one given pair
# (mean field)
def two_site(t, y):
    free = 1 - y[0] - 2 * y[1]
    return [r1 * free, r2 * free**2]


pair = integrate(two_site, [0, 0], np.array([1e-4, 8.0]))
n1_pair = r1 / (2 * r2) * np.log(1 + 2 * r2 / r1)
n2_pair = (1 - n1_pair) / 2
pair_ratio = n1_pair / n2_pair
assert np.allclose(pair[:, -1], [n1_pair, n2_pair], atol=1e-7)
assert abs(pair[0, 0] / pair[1, 0] / law - 1) < 1e-3


# Desorption: long-time ratio, and size of the effect within one pulse
def reversible(d1, d2):
    def rhs(t, y):
        free = 1 - y[0] - y[1]
        return [r1 * free - d1 * y[0], r2 * free - d2 * y[1]]
    return rhs


d1_test, d2_test = 0.5, 2.0
steady = integrate(reversible(d1_test, d2_test), [0, 0],
                   np.array([60.0]))[:, -1]
steady_ratio = r1 * d2_test / (r2 * d1_test)
assert abs(steady[0] / steady[1] / steady_ratio - 1) < 1e-6
attempt = 1e13                            # 1/s
binding = 1.8                             # eV
kT_eV = kT / const.e
desorb = attempt * np.exp(-binding / kT_eV)
loss_limit = 0.01
binding_limit = kT_eV * np.log(attempt * pulse / loss_limit)
leaky = integrate(reversible(loss_limit / pulse, 0.0), [0, 0],
                  np.array([pulse]))[:, -1]
leak_shift = 1 - leaky[0] / leaky[1] / law
assert 0 < leak_shift < loss_limit

# Deep round hole: molecular diffusion with uptake on the wall
width, depth = 50e-9, 1000e-9             # m
mean_speed = np.sqrt(8 * kT / (np.pi * mass))
diffusivity = width * mean_speed / 3      # long-tube Knudsen value
wall_loss = stick * mean_speed / width    # 1/s on a bare wall
h_squared = wall_loss * depth**2 / diffusivity
n_grid = 101


def pressure_profile(h2, free):
    """Relative pressure from mouth (1) to the closed inert bottom."""
    dz = 1 / (n_grid - 1)
    band = np.zeros((3, n_grid))
    band[0, 2:] = 1
    band[1] = -2 - h2 * free * dz**2
    band[2, :-1] = 1
    band[1, 0] = 1
    band[2, n_grid - 2] = 2
    rhs = np.zeros(n_grid)
    rhs[0] = 1
    return solve_banded((1, 1), band, rhs)


def fill_hole(dt, t_stop=6.0):
    free = np.ones(n_grid)
    gain = np.zeros((2, n_grid))
    for _ in range(int(round(t_stop / dt))):
        rate = np.array([r1 * pressure_profile(h_squared[0], free),
                         r2 * pressure_profile(h_squared[1], free)])
        total = rate.sum(axis=0)
        newly = free * (1 - np.exp(-total * dt))
        gain += newly * rate / total
        free = free - newly
    return gain, free


bottom = np.array([pressure_profile(h2, np.ones(n_grid))[-1]
                   for h2 in h_squared])
assert np.allclose(bottom, 1 / np.cosh(np.sqrt(h_squared)), rtol=1e-3)
coarse, _ = fill_hole(0.01)
hole, hole_free = fill_hole(0.005)
hole_ratio = hole[0, -1] / hole[1, -1]
assert abs(coarse[0, -1] / coarse[1, -1] / hole_ratio - 1) < 5e-3
assert hole_free.max() < 1e-4
relax_time = (depth**2 / diffusivity).max()
assert relax_time * R < 1e-3              # gas profile follows the coverage
diameter = 0.7e-9                         # m, rough molecular diameter
free_path = kT / (np.sqrt(2) * np.pi * diameter**2 * p_pa.sum())
assert free_path > 100 * width

print(f"temperature: {temperature:.0f} K")
print(f"site density: {site_density*1e-18:.1f} 1/nm^2")
for i in range(2):
    print(f"species {i+1}: mass {mass_u[i]:.0f} u, reaction probability "
          f"{stick[i]:.4f}, pressure {p_torr[i]*1e3:.1f} mTorr")
    print(f"  flux: {flux[i]*1e-18:.1f} 1/(nm^2 s)")
    print(f"  k: {k_torr[i]:.1f} 1/(Torr s)")
    print(f"  r = k p: {k_torr[i]*p_torr[i]:.4f} 1/s")
print(f"total rate R: {R:.4f} 1/s")
print(f"uptake ratio k1p1/(k2p2): {law:.4f}")
print(f"saturated fractions 1, 2: {x1:.4f}, {x2:.4f}")
print("time (s), theta1, theta2, ratio from rate equations:")
for t, a, b in zip(times, theta[0], theta[1]):
    print(f"  {t:.3f}  {a:.5f}  {b:.5f}  {a/b:.4f}")
print(f"coverage after {pulse:.1f} s pulse: {theta_pulse.sum():.4f}")
print(f"random strikes on {n_sites} sites: coverage, ratio")
for c, q in strike_rows:
    print(f"  {c:.4f}  {q:.3f}")
print(f"sites in 10 nm x 10 nm patch: {patch_sites}")
print(f"scatter of fraction 1, formula: {scatter:.4f}")
print(f"scatter of fraction 1, simulated: {scatter_sim:.4f}")
print(f"with modulation and blocker: ratio {blocked[0,-1]/blocked[1,-1]:.4f}"
      f", total uptake {blocked[:2,-1].sum():.4f} per site")
print(f"species 2 late by {delay*1e3:.0f} ms: final ratio {delay_ratio:.3f}")
print(f"species 2 on a given site pair: n1 {n1_pair:.4f}, n2 {n2_pair:.4f} per site")
print(f"  saturated ratio: {pair_ratio:.3f}")
print(f"desorption test rates: {d1_test:.1f}, {d2_test:.1f} 1/s")
print(f"  long-time ratio: {steady_ratio:.3f}")
print(f"attempt rate: {attempt:.0e} 1/s, binding: {binding:.1f} eV")
print(f"  desorption rate: {desorb:.2e} 1/s")
print(f"binding for 1% desorption per pulse: {binding_limit:.3f} eV")
print(f"  ratio drop if only species 1 does so: {100*leak_shift:.2f} %")
print(f"hole: width {width*1e9:.0f} nm, depth {depth*1e9:.0f} nm")
print(f"  h^2 for species 1, 2: {h_squared[0]:.3f}, {h_squared[1]:.3f}")
print(f"  initial bottom/mouth pressure 1, 2: {bottom[0]:.3f}, "
      f"{bottom[1]:.3f}")
print(f"  saturated ratio at bottom: {hole_ratio:.2f}")
print(f"  gas relaxation time: {relax_time*1e9:.1f} ns")
print(f"mean free path, equal-mass formula (diameter {diameter*1e9:.1f} nm): "
      f"{free_path*1e3:.1f} mm")
print("success")
```

It prints:

```
temperature: 500 K
site density: 4.0 1/nm^2
species 1: mass 100 u, reaction probability 0.0010, pressure 10.0 mTorr
  flux: 15709.5 1/(nm^2 s)
  k: 392.7 1/(Torr s)
  r = k p: 3.9274 1/s
species 2: mass 250 u, reaction probability 0.0020, pressure 2.0 mTorr
  flux: 1987.1 1/(nm^2 s)
  k: 496.8 1/(Torr s)
  r = k p: 0.9936 1/s
total rate R: 4.9209 1/s
uptake ratio k1p1/(k2p2): 3.9528
saturated fractions 1, 2: 0.7981, 0.2019
time (s), theta1, theta2, ratio from rate equations:
  0.001  0.00392  0.00099  3.9528
  0.020  0.07481  0.01892  3.9528
  0.100  0.31018  0.07847  3.9528
  0.300  0.61574  0.15577  3.9528
  1.000  0.79228  0.20043  3.9528
  5.000  0.79810  0.20190  3.9528
coverage after 1.0 s pulse: 0.9927
random strikes on 200000 sites: coverage, ratio
  0.1007  3.960
  0.5009  4.022
  1.0000  4.007
sites in 10 nm x 10 nm patch: 400
scatter of fraction 1, formula: 0.0201
scatter of fraction 1, simulated: 0.0214
with modulation and blocker: ratio 3.9528, total uptake 0.7327 per site
species 2 late by 20 ms: final ratio 4.358
species 2 on a given site pair: n1 0.8092, n2 0.0954 per site
  saturated ratio: 8.483
desorption test rates: 0.5, 2.0 1/s
  long-time ratio: 15.811
attempt rate: 1e+13 1/s, binding: 1.8 eV
  desorption rate: 7.19e-06 1/s
binding for 1% desorption per pulse: 1.488 eV
  ratio drop if only species 1 does so: 0.80 %
hole: width 50 nm, depth 1000 nm
  h^2 for species 1, 2: 1.200, 2.400
  initial bottom/mouth pressure 1, 2: 0.602, 0.407
  saturated ratio at bottom: 4.88
  gas relaxation time: 291.6 ns
mean free path, equal-mass formula (diameter 0.7 nm): 2.0 mm
success
```
